# Polarization Factors in Three-Beam Imaging: TE and TM Aerial Images: verification in Python

```python
"""
Result under test: three coherent plane waves, amplitudes a0 (along z) and a1
(at +theta and -theta), produce |E|^2 with harmonics in cos(gx), cos(2gx).
Relative to TE (E along y), TM (H along y) multiplies the fundamental by
cos(theta) and the second harmonic by cos(2 theta); the mean is unchanged.
k: wavenumber in the medium; g = k sin(theta); z: depth from focus; lengths nm.
TM electric fields come from a numerical curl of H, not from drawn vectors.
"""
import numpy as np
from scipy.integrate import quad


def slope(f, h=0.5):
    """Fourth-order central derivative of f at zero displacement."""
    return (f(-2*h) - 8*f(-h) + 8*f(h) - f(2*h)) / (12*h)


def scalar_wave(x, z, a0, a1, g, k, r=0.0):
    """Transverse scalar field; r is the up-going amplitude ratio."""
    kz = np.sqrt(k*k - g*g + 0j)
    axial = np.exp(1j*k*z) + r*np.exp(-1j*k*z)
    oblique = np.exp(1j*kz*z) + r*np.exp(-1j*kz*z)
    return a0*axial + 2*a1*np.cos(g*x)*oblique


def tm_electric(x, z, a0, a1, g, k, r=0.0):
    """E = (i/k) curl H; r refers to the tangential electric field."""
    def h_field(xx, zz):
        return scalar_wave(xx, zz, a0, a1, g, k, -r)
    ex = -1j/k*slope(lambda d: h_field(x, z+d))
    ez = 1j/k*slope(lambda d: h_field(x+d, z))
    return ex, ez


def intensity(pol, x, z, *beam):
    if pol == "TE":
        return abs(scalar_wave(x, z, *beam))**2
    ex, ez = tm_electric(x, z, *beam)
    return abs(ex)**2 + abs(ez)**2


def project(function, g):
    """Mean and cosine coefficients from samples over one period."""
    x = np.arange(16)*2*np.pi/(16*g)
    values = function(x)
    return np.array([np.mean(values), 2*np.mean(values*np.cos(g*x)),
                     2*np.mean(values*np.cos(2*g*x))])


def harmonics(pol, z, *beam):
    return project(lambda x: intensity(pol, x, z, *beam), beam[2])


def log_slope(pol, a0, a1, g, k):
    """Line width times |d ln I/dx| at the nominal edge, in focus."""
    edge = np.pi/(2*g)
    return np.pi/g*abs(slope(
        lambda d: np.log(intensity(pol, edge+d, 0.0, a0, a1, g, k)), 0.1))


# Rough typical immersion-lithography parameters
wavelength, aperture = 193.0, 1.35
n_water, n_resist = 1.44, 1.70
pitch, thickness, kappa = 200.0, 100.0, 0.02
fill, reflectivity, magnification = 0.25, 0.01, 4.0
k0 = 2*np.pi/wavelength
k = k0*n_resist
g = 2*np.pi/pitch
theta = np.arcsin(g/k)

# Fourier amplitudes of a thin mask open over the central half period
a0 = quad(lambda u: 1.0, -0.25, 0.25)[0]
a1 = quad(lambda u: np.cos(2*np.pi*u), -0.25, 0.25)[0]
a2 = quad(lambda u: np.cos(4*np.pi*u), -0.25, 0.25)[0]
assert np.allclose([a0, a1, a2], [0.5, 1/np.pi, 0], atol=1e-12)
assert wavelength/pitch + fill*aperture < aperture
assert 2*wavelength/pitch - fill*aperture > aperture

# Image and flux harmonics at angles below and above 45 degrees
largest_error = 0.0
for angle in [np.radians(20), theta, np.radians(50), np.radians(70)]:
    gt = k*np.sin(angle)
    for z in [0.0, 35.0, -80.0]:
        beam = (a0, a1, gt, k)
        phase = np.cos(k*z*(1-np.cos(angle)))
        reference = np.array([a0**2+2*a1**2, 4*a0*a1*phase, 2*a1**2])
        te = harmonics("TE", z, *beam)
        tm = harmonics("TM", z, *beam)
        predicted = reference*np.array([1, np.cos(angle), np.cos(2*angle)])
        assert np.allclose(te, reference, atol=1e-11)
        largest_error = max(largest_error, np.max(abs(tm-predicted)))
        assert np.allclose(tm, predicted, atol=1e-6)

        def flux_tm(x):
            ex, _ = tm_electric(x, z, *beam)
            return np.real(ex*np.conj(scalar_wave(x, z, *beam)))

        def flux_te(x):
            hx = 1j/k*slope(lambda d: scalar_wave(x, z+d, *beam))
            return -np.real(scalar_wave(x, z, *beam)*np.conj(hx))

        c = np.cos(angle)
        flux_expected = [a0**2+2*a1**2*c, 2*a0*a1*(1+c)*phase, 2*a1**2*c]
        assert np.allclose(project(flux_tm, gt), flux_expected, atol=1e-6)
        assert np.allclose(project(flux_te, gt), flux_expected, atol=1e-6)

# Poynting theorem: local absorption follows |E|^2 in an absorbing resist
n_complex = n_resist + 1j*kappa
lossy = (a0, a1, g, k0*n_complex)


def flux_component(x, z, axis):
    ex, ez = tm_electric(x, z, *lossy)
    h = n_complex*scalar_wave(x, z, *lossy)
    return 0.5*np.real((-ez if axis == "x" else ex)*np.conj(h))


x_test = np.array([7.0, 31.0, 50.0, 66.0])
loss = -slope(lambda d: flux_component(x_test+d, 20.0, "x"))
loss -= slope(lambda d: flux_component(x_test, 20.0+d, "z"))
absorbed = 0.5*k0*np.imag(n_complex**2)*intensity("TM", x_test, 20.0, *lossy)
assert np.allclose(loss, absorbed, rtol=1e-3, atol=1e-7)

# Main example
beam = (a0, a1, g, k)
te, tm = harmonics("TE", 0.0, *beam), harmonics("TM", 0.0, *beam)
edge_te = float(intensity("TE", pitch/4, 0.0, *beam))
edge_tm = float(intensity("TM", pitch/4, 0.0, *beam))
nils_te, nils_tm = log_slope("TE", *beam), log_slope("TM", *beam)
edge_formula = a0**2 + 4*a1**2*np.sin(theta)**2
assert np.isclose(edge_tm, edge_formula, atol=1e-6)
assert np.isclose(nils_te, 4*np.pi*a1/a0, rtol=1e-5)
assert np.isclose(nils_tm, 4*np.pi*a0*a1*np.cos(theta)/edge_formula, rtol=1e-5)
assert nils_tm/nils_te < np.cos(theta)

# Reversed second harmonic at a smaller pitch
small_pitch = 150.0
g_small = 2*np.pi/small_pitch
theta_small = np.arcsin(g_small/k)
small_ratio = (harmonics("TM", 0, a0, a1, g_small, k)
               / harmonics("TE", 0, a0, a1, g_small, k))
assert small_ratio[2] < 0
null_pitch = np.sqrt(2)*wavelength/n_resist
g_null = 2*np.pi/null_pitch
assert abs(harmonics("TM", 0, a0, a1, g_null, k)[2]) < 1e-6

# Water/resist transmission from continuity of tangential E and H
theta_water = np.arcsin(wavelength/(pitch*n_water))
cw, cr = np.cos(theta_water), np.cos(theta)
ts = np.linalg.solve([[-1, 1], [n_water*cw, n_resist*cr]],
                     [1, n_water*cw])[1]
tp = np.linalg.solve([[-cw, cr], [n_water, n_resist]], [cw, n_water])[1]
t0 = np.linalg.solve([[-1, 1], [n_water, n_resist]], [1, n_water])[1]
assert np.isclose(tp/ts, 1/np.cos(theta_water-theta), rtol=1e-12)
obliquity = np.sqrt(np.sqrt(1-(wavelength/(magnification*pitch))**2)/cw)
a1_te, a1_tm = a1*obliquity*ts/t0, a1*obliquity*tp/t0
real_te = harmonics("TE", 0, a0, a1_te, g, k)
real_tm = harmonics("TM", 0, a0, a1_tm, g, k)
delta = theta_water-theta
assert np.allclose(real_tm[1:]/real_te[1:],
                   [np.cos(theta)/np.cos(delta),
                    np.cos(2*theta)/np.cos(delta)**2], atol=1e-5)
real_nils_te = log_slope("TE", a0, a1_te, g, k)
real_nils_tm = log_slope("TM", a0, a1_tm, g, k)


# Finite circular source, with polarization rotated at each order direction
def lens_vector(sx, sy, pol):
    sz = np.sqrt(1-sx**2-sy**2)
    if pol == "TM":
        return np.array([1-sx**2/(1+sz), -sx*sy/(1+sz), -sx])
    return np.array([-sx*sy/(1+sz), 1-sy**2/(1+sz), -sy])


def source_factors(pol, sigma, radial, azimuthal):
    nodes, weights = np.polynomial.legendre.leggauss(radial)
    radius = np.sqrt((nodes+1)/2)*sigma*aperture/n_resist
    phi = (np.arange(azimuthal)+0.5)*2*np.pi/azimuthal
    qx, qy = np.outer(radius, np.cos(phi)), np.outer(radius, np.sin(phi))
    shift = np.sin(theta)
    zero, plus, minus = [lens_vector(qx+m*shift, qy, pol) for m in (0, 1, -1)]
    first = np.sum(zero*(plus+minus), axis=0)/2
    second = np.sum(plus*minus, axis=0)
    return np.array([np.sum(weights/2*np.mean(v, axis=1))
                     for v in (first, second)])


source_te = source_factors("TE", fill, 24, 64)
source_tm = source_factors("TM", fill, 24, 64)
source_shift = max(np.max(abs(source_tm-source_factors("TM", fill, 12, 32))),
                   np.max(abs(source_te-source_factors("TE", fill, 12, 32))))
assert source_shift < 1e-5
assert np.allclose(source_factors("TM", 1e-4, 12, 32),
                   [np.cos(theta), np.cos(2*theta)], atol=1e-6)

# Standing wave from residual substrate reflection
r = np.sqrt(reflectivity)
kz = k*np.cos(theta)
depths = np.arange(40)*np.pi/(40*kz)
standing_tm = np.array([harmonics("TM", z, *beam, r)[2] for z in depths])
standing_te = np.array([harmonics("TE", z, *beam, r)[2] for z in depths])
local = standing_tm/(2*a1**2)
assert np.allclose(local, (1+r*r)*np.cos(2*theta)+2*r*np.cos(2*kz*depths),
                   atol=1e-5)
depth_ratio = np.mean(standing_tm)/np.mean(standing_te)
assert np.isclose(depth_ratio, np.cos(2*theta), atol=1e-5)

# Absorption, defocus and mask sensitivity
kc = k0*n_complex
extra_loss = np.exp(-np.imag(np.sqrt(kc*kc-g*g)-kc)*thickness)
lossy_ratio = harmonics("TM", 0, *lossy)/harmonics("TE", 0, *lossy)
loss_shift = np.max(abs(lossy_ratio-tm/te))
defocus = harmonics("TE", thickness/2, *beam)[1]/te[1]
mask_ratio = harmonics("TM", 0, a0, 0.95*a1, g, k)/te


def show(label, value, unit="1", digits=4):
    print(f"{label}: {value:.{digits}f} {unit}")


show("Wavelength", wavelength, "nm", 0)
show("Numerical aperture", aperture, digits=2)
show("Water index", n_water, digits=2)
show("Resist index", n_resist, digits=2)
show("Pitch", pitch, "nm", 0)
show("Zero-order amplitude a0", a0)
show("First-order amplitude a1", a1)
show("Angle in resist", np.degrees(theta), "deg", 2)
show("Angle in water", np.degrees(theta_water), "deg", 2)
print("TE mean, fundamental, second [1]:", np.round(te, 4))
print("TM mean, fundamental, second [1]:", np.round(tm, 4))
print("TM/TE factors of these [1]:", np.round(tm/te, 4))
print("Unpolarized/TE factors [1]:", np.round((te+tm)/(2*te), 4))
print(f"Largest TM harmonic test error: {largest_error:.1e} 1")
show("TE edge intensity", edge_te)
show("TM edge intensity", edge_tm)
show("TE normalized log-slope", nils_te, digits=3)
show("TM normalized log-slope", nils_tm, digits=3)
show("TM/TE log-slope ratio", nils_tm/nils_te)
show("Pitch of zero TM second harmonic", null_pitch, "nm", 2)
show("Smaller pitch", small_pitch, "nm", 0)
show("Angle in resist at smaller pitch", np.degrees(theta_small), "deg", 2)
print("TM/TE factors at smaller pitch [1]:", np.round(small_ratio, 4))
show("Largest three-beam source fill, main pitch", 1-wavelength/pitch/aperture)
show("Largest three-beam source fill, smaller pitch",
     1-wavelength/small_pitch/aperture)
show("Lens obliquity amplitude factor", obliquity)
show("TE first/zero transmission ratio", ts/t0)
show("TM first/zero transmission ratio", tp/t0)
print("TM/TE factors with lens and interface [1]:",
      np.round(real_tm/real_te, 4))
show("TE log-slope with lens and interface", real_nils_te, digits=3)
show("TM log-slope with lens and interface", real_nils_tm, digits=3)
show("Source fill", fill, digits=2)
print("TE source-averaged first, second factors [1]:", np.round(source_te, 4))
print("TM source-averaged first, second factors [1]:", np.round(source_tm, 4))
print(f"Source quadrature convergence shift: {source_shift:.1e} 1")
show("Substrate reflectivity", 100*reflectivity, "percent", 1)
show("Lowest local TM second factor", local.min())
show("Highest local TM second factor", local.max())
show("TM/TE ratio of depth-averaged second harmonics", depth_ratio)
show("Resist thickness", thickness, "nm", 0)
show("Resist extinction coefficient", kappa, digits=3)
show("Extra first-order amplitude transmission", extra_loss)
print(f"Largest in-focus TM/TE factor shift from absorption: {loss_shift:.1e} 1")
show("Fundamental at film face/focal midplane", defocus)
print("TM/TE factors, TM a1 lowered 5 percent [1]:", np.round(mask_ratio, 4))
print("all assertions hold")
```

Output:

```
Wavelength: 193 nm
Numerical aperture: 1.35 1
Water index: 1.44 1
Resist index: 1.70 1
Pitch: 200 nm
Zero-order amplitude a0: 0.5000 1
First-order amplitude a1: 0.3183 1
Angle in resist: 34.59 deg
Angle in water: 42.08 deg
TE mean, fundamental, second [1]: [0.4526 0.6366 0.2026]
TM mean, fundamental, second [1]: [0.4526 0.5241 0.0721]
TM/TE factors of these [1]: [1.     0.8233 0.3556]
Unpolarized/TE factors [1]: [1.     0.9116 0.6778]
Largest TM harmonic test error: 2.1e-08 1
TE edge intensity: 0.2500 1
TM edge intensity: 0.3806 1
TE normalized log-slope: 8.000 1
TM normalized log-slope: 4.326 1
TM/TE log-slope ratio: 0.5408 1
Pitch of zero TM second harmonic: 160.55 nm
Smaller pitch: 150 nm
Angle in resist at smaller pitch: 49.19 deg
TM/TE factors at smaller pitch [1]: [ 1.      0.6536 -0.1457]
Largest three-beam source fill, main pitch: 0.2852 1
Largest three-beam source fill, smaller pitch: 0.0469 1
Lens obliquity amplitude factor: 1.1435 1
TE first/zero transmission ratio: 0.9442 1
TM first/zero transmission ratio: 0.9523 1
TM/TE factors with lens and interface [1]: [1.0084 0.8304 0.3617]
TE log-slope with lens and interface: 8.637 1
TM log-slope with lens and interface: 4.429 1
Source fill: 0.25 1
TE source-averaged first, second factors [1]: [0.9995 0.998 ]
TM source-averaged first, second factors [1]: [0.8195 0.3437]
Source quadrature convergence shift: 1.1e-16 1
Substrate reflectivity: 1.0 percent
Lowest local TM second factor: 0.1591 1
Highest local TM second factor: 0.5591 1
TM/TE ratio of depth-averaged second harmonics: 0.3556 1
Resist thickness: 100 nm
Resist extinction coefficient: 0.020 1
Extra first-order amplitude transmission: 0.9861 1
Largest in-focus TM/TE factor shift from absorption: 2.2e-04 1
Fundamental at film face/focal midplane: 0.8828 1
TM/TE factors, TM a1 lowered 5 percent [1]: [0.9564 0.7821 0.3209]
all assertions hold
```
